\section*{Finite thickness and the semi-infinite inversion of subgap density}

Take an amorphous oxide film 40 nm thick whose back surface is electrically isolated, with $2\times10^{17}$ localized states per cm$^3$ and eV spread evenly through the upper part of its gap, and extract that density from the gate response with the formula that holds for a semi-infinite semiconductor. The answer is $8.2\times10^{16}$ cm$^{-3}$ eV$^{-1}$, less than half of what is there. A film of the same material 10 nm thick would seem to hold only $7\times10^{15}$ cm$^{-3}$ eV$^{-1}$, and one of 160 nm almost the full amount. A thickness series analysed in this way suggests that thinner films have fewer defects, although the material has not changed. The data may be free of error; the fault is a boundary condition hidden in the formula.

Let the film occupy $0<x<t$, with the gate insulator at $x<0$, and let all quantities depend on $x$ alone. The potential $\phi(x)$ is measured from its value in the neutral film and is positive where the bands bend down, so that an electron level at energy $E$ moves to $E-q\phi$, with $q>0$ the elementary charge. Energies are divided by $q$ and given in volts, which makes a density per eV numerically a density per volt. The subgap density is $g$, constant from $E_1$ to $E_2$, with $E=0$ at the Fermi level of the neutral film. If the traps follow the gate quasi-statically, the Fermi function $f$ gives the number of extra electrons per volume as
\begin{align}
n(\phi)&=g\int_{E_1}^{E_2}\left[f(E-\phi)-f(E)\right]dE \nonumber\\
&=g\int_{E_1-\phi}^{E_1}f(E)\,dE-g\int_{E_2-\phi}^{E_2}f(E)\,dE .
\end{align}
The second line follows from shifting the variable in the first term and cancelling the common range. If $E_1$ lies many $kT$ below the Fermi level, $f=1$ in the first integral, which equals $\phi$. If $E_2-\phi$ lies many $kT$ above it, the second integral is negligible. Then
\begin{equation}
n(\phi)=g\phi ,
\end{equation}
and temperature has dropped out: thermal smearing does not alter the filling of a constant density as long as the edges are remote.

The extra electrons carry the charge density $-qn$. Poisson's equation, $\phi''=-\rho/\varepsilon$ with $\varepsilon$ the film permittivity, becomes
\begin{equation}
\phi''=\frac{q}{\varepsilon}\,n(\phi)=\frac{\phi}{\lambda^2},\qquad
\lambda=\sqrt{\frac{\varepsilon}{qg}} .
\label{poisson}
\end{equation}
The first equality holds for any filling law $n(\phi)$, the second for constant density. This is a mean-field description in which the trapped charge is a continuum.

The inversion formula comes from the first form. Multiply it by $2\phi'$. The left side is then $(\phi'^2)'$, and on the right $\phi'\,dx=d\phi$. Integrating from $x=0$, where $\phi=\phi_s$, to $x=t$, where $\phi=\phi_b$, gives
\begin{equation}
\phi'(t)^2-\phi'(0)^2=\frac{2q}{\varepsilon}\int_{\phi_s}^{\phi_b}n\,d\phi .
\end{equation}
With the fields $F_s=-\phi'(0)$ and $F_b=-\phi'(t)$, a change of sign on both sides leads to
\begin{equation}
F_s^2-F_b^2=\frac{2q}{\varepsilon}\int_{\phi_b}^{\phi_s}n(\phi)\,d\phi .
\label{first}
\end{equation}
In a semi-infinite semiconductor both $F_b$ and $\phi_b$ vanish. The right side then depends on $\phi_s$ through its upper limit alone; one derivative yields $n(\phi_s)$ and a second yields the density of states,
\begin{equation}
g_{\rm app}=\frac{\varepsilon}{2q}\,\frac{d^2F_s^2}{d\phi_s^2} .
\label{inv}
\end{equation}
For a semi-infinite sample this equals $dn/d\phi$ at $\phi_s$, which is the density of states averaged with the thermal weight $-df/dE$. The weight is a few $kT$ wide, so the result is close to the local density where that density varies little over such a range. Below a band tail that decays over less than $kT$, states many $kT$ higher can dominate the average. For a film, (\ref{inv}) defines an apparent density.

Suppose now that no field leaves the back of the film, $F_b=0$, as for a free or passivated surface without traps and with no electrode near it. The potential at the back is not zero, because nothing holds it there. Differentiating (\ref{first}) once with $F_b=0$ gives
\begin{equation}
\frac{\varepsilon}{2q}\frac{dF_s^2}{d\phi_s}=n(\phi_s)-n(\phi_b)\frac{d\phi_b}{d\phi_s} ,
\label{deficit}
\end{equation}
and the last term is what the semi-infinite formula omits. To evaluate it, solve (\ref{poisson}) for constant density. The combination of $\cosh[(t-x)/\lambda]$ and $\sinh[(t-x)/\lambda]$ with zero slope at $x=t$ contains the hyperbolic cosine alone, and its value at $x=0$ must be $\phi_s$:
\begin{equation}
\phi(x)=\phi_s\frac{\cosh[(t-x)/\lambda]}{\cosh u},\qquad u=\frac{t}{\lambda} .
\end{equation}
Hence $\phi_b=\phi_s/\cosh u$. The right side of (\ref{deficit}) becomes $g\phi_s-g\phi_s/\cosh^2u=g\phi_s\tanh^2u$, and one more derivative gives
\begin{equation}
g_{\rm app}=g\tanh^2\!\left(\frac{t}{\lambda}\right) .
\label{main}
\end{equation}
The surface field leads to the same place: $-\phi'(0)$ is $F_s=(\phi_s/\lambda)\tanh u$, so that $F_s^2=\phi_s^2\tanh^2u/\lambda^2$, and (\ref{inv}) with $\varepsilon/(q\lambda^2)=g$ returns (\ref{main}).

The factor $\tanh^2u$ is the ratio of apparent to true density. The fraction that is missed is $1-\tanh^2u=1/\cosh^2u$, which is also $(\phi_b/\phi_s)^2$. The deficit therefore measures how much of the surface potential survives at the back. The length $\lambda$ in (\ref{main}) belongs to the true density, which is unknown when the measurement is made.

The two limits show what the gate response contains. It enters through the film capacitance per area,
\begin{equation}
C_s=\varepsilon\frac{dF_s}{d\phi_s}=\frac{\varepsilon}{\lambda}\tanh u,\qquad
g_{\rm app}=\frac{C_s^2}{q\varepsilon} ,
\end{equation}
where the second relation holds because $F_s$ is proportional to $\phi_s$. For $u\gg1$, $C_s=\varepsilon/\lambda=\sqrt{\varepsilon qg}$, so squaring the capacitance is the right way to find $g$. The remaining deficit is $1/\cosh^2u\approx4e^{-2u}$. For $u\ll1$, $\tanh u\approx u$ and
\begin{equation}
C_s\approx qgt,\qquad g_{\rm app}\approx gu^2=\frac{q\,g^2t^2}{\varepsilon} .
\end{equation}
The potential is then nearly uniform, and states of equal energy fill together throughout the film. The capacitance counts the states per area and eV, $gt$, and squaring it is wrong: at fixed small thickness, a film with twice the density appears to have almost four times as much (3.9 times at 10 nm in the example below). For an apparent density within 1\,\% of the true one, $\cosh u$ must be at least 10, or $t\geq3.0\lambda$; for 10\,\%, $\cosh u\geq\sqrt{10}$, or $t\geq1.82\lambda$. Both figures assume constant density and a field-free back.

The surface potential has been taken as known. It can be had from the quasi-static capacitance without a model of the film. With $V$ the gate voltage from flat band and $C_i$ the insulator capacitance per area, the voltage divides as $V=\phi_s+Q/C_i$, where $Q=\varepsilon F_s$ is the gate charge per area. Since $C=dQ/dV$ is the measured capacitance,
\begin{equation}
\frac{d\phi_s}{dV}=1-\frac{C}{C_i},\qquad
\phi_s=\int_0^V\left(1-\frac{C}{C_i}\right)dV' .
\end{equation}
The insulator capacitance must be known well, because $\phi_s$ is a small difference of larger voltages: in the example below, a $C_i$ taken 1\,\% too large lowers the apparent density by about 6\,\%. If $\phi_s$ is instead inferred from a conductance by means of a semi-infinite model, a further error enters that (\ref{main}) does not describe.

The example has $t=40$ nm, relative permittivity 10, $g=2\times10^{17}$ cm$^{-3}$ eV$^{-1}$, a temperature of 300 K and 100 nm of SiO$_2$ as gate insulator, with $C_i=34.5$ nF/cm$^2$. In SI units $g=2\times10^{23}$ m$^{-3}$ V$^{-1}$, and
\begin{equation}
\lambda=\sqrt{\frac{8.854\times10^{-11}}{1.602\times10^{-19}\times2\times10^{23}}}\ {\rm m}=52.6\ {\rm nm},
\qquad u=\frac{40}{52.57}=0.761 .
\end{equation}
Then $\tanh u=0.6416$, its square is 0.412, and
\begin{equation}
g_{\rm app}=0.4117\times2\times10^{17}=8.23\times10^{16}\ {\rm cm^{-3}\,eV^{-1}} .
\end{equation}
The missing fraction is 59\,\%. At $\phi_s=0.30$ V the back of the film sits at 0.23 V, far from the zero that the inversion assumes. The surface field is 0.0366 MV/cm, and the gate voltage is 1.24 V, of which 0.94 V falls across the insulator. With the density held fixed, the ratio $g_{\rm app}/g$ is 0.035, 0.132, 0.412, 0.826 and 0.991 for thicknesses of 10, 20, 40, 80 and 160 nm.

To recover the true density, form from the data the number
\begin{equation}
a=t\sqrt{\frac{q\,g_{\rm app}}{\varepsilon}}=u\tanh u .
\label{root}
\end{equation}
The second equality is the square root of (\ref{main}) multiplied by $t\sqrt{q/\varepsilon}$. The derivative of $u\tanh u$ is $\tanh u+u/\cosh^2u$, positive for $u>0$, and the function runs from zero to infinity. There is thus one root for each $a$, and $g=\varepsilon u^2/(qt^2)$. In the example $a=0.4883$, the root is $u=0.7609$, and
\begin{equation}
g=g_{\rm app}\left(\frac{u}{a}\right)^2=8.23\times10^{16}\left(\frac{0.7609}{0.4883}\right)^2
=2.00\times10^{17}\ {\rm cm^{-3}\,eV^{-1}} .
\end{equation}

It is tempting to divide $g_{\rm app}$ by $\tanh^2$ evaluated with the screening length of the apparent density. That length is too large, and the argument of the hyperbolic tangent becomes $a$, which is smaller than $u$. The divisor is too small and the result too high: here $4.0\times10^{17}$ cm$^{-3}$ eV$^{-1}$, twice the true value. Repeating the step is the iteration $v\to a/\tanh v$. Its slope at the root is
\begin{equation}
-\frac{a}{\sinh^2u}=-\frac{u\tanh u}{\sinh^2u}=-\frac{u}{\sinh u\cosh u}=-\frac{2u}{\sinh2u} ,
\end{equation}
which is smaller than one in magnitude because $\sinh2u>2u$. Near the root the error alternates in sign and shrinks, by a factor 0.70 per step in the example. In thin films the factor approaches one, and bisection of (\ref{root}) is the better method.

The same quantity governs the propagation of errors. Since $d\ln(\tanh u)/d\ln u=2u/\sinh2u$, (\ref{root}) gives
\begin{equation}
d\ln a=S\,d\ln u,\qquad S=1+\frac{2u}{\sinh2u} .
\end{equation}
At fixed permittivity, $d\ln a=d\ln t+\frac12d\ln g_{\rm app}$ and $d\ln g=2\,d\ln u-2\,d\ln t$, so that
\begin{equation}
d\ln g=\frac1S\,d\ln g_{\rm app}+\left(\frac2S-2\right)d\ln t .
\end{equation}
In the example the coefficients are 0.59 and $-0.82$. A 10\,\% error in the apparent density becomes about 6\,\% in the corrected one, while a thickness taken 10\,\% too large lowers it, to first order, by about 8\,\%. For thick films the coefficients tend to 1 and 0, for thin films to $\frac12$ and $-1$, as befits a measurement of the product $gt$.

The condition at the back surface deserves care, since it decides even the sign of the error. Consider first a fixed sheet charge $\sigma$ at $x=t$ with no field beyond it. Gauss's law gives $\varepsilon\phi'(t)=\sigma$, and the solution of (\ref{poisson}) acquires an extra term,
\begin{equation}
\phi(x)=\phi_s\frac{\cosh[(t-x)/\lambda]}{\cosh u}+\frac{\sigma\lambda}{\varepsilon}\,\frac{\sinh(x/\lambda)}{\cosh u} ,
\end{equation}
which vanishes at $x=0$ and has slope $\sigma/\varepsilon$ at $x=t$. The surface field is $F_s=(\phi_s/\lambda)\tanh u-\sigma/(\varepsilon\cosh u)$. The charge adds a constant, the square of $F_s$ keeps its quadratic coefficient, and (\ref{main}) stands. By the same algebra, constant offsets in $F_s$ and $\phi_s$ from a wrong flat-band voltage do no harm. Both statements rest on the linearity of $n(\phi)$ over the whole film, and a positive back charge raises $\phi_b$. With the band edge and tail introduced below and $\phi_s=0.2$ V, up to $3\times10^{11}$ positive charges per cm$^2$ change the ratio by about 2\,\% or less, whereas $4\times10^{11}$ lower it by 30\,\% and $5\times10^{11}$ lift the back to 0.45 V, where band electrons gather and (\ref{main}) fails.

A back charge that responds to the potential is another matter. Let it be $-C_b\phi_b$ per area, from traps or from coupling to an electrode at fixed potential. Then $\varepsilon\phi'(t)=-C_b\phi_b$. Writing $\phi=\phi_b\{\cosh[(t-x)/\lambda]+\beta\sinh[(t-x)/\lambda]\}$, whose slope at $x=t$ is $-\beta\phi_b/\lambda$, one finds $\beta=C_b\lambda/\varepsilon$. At the front,
\begin{align}
\phi_s&=\phi_b(\cosh u+\beta\sinh u), \nonumber\\
F_s&=\frac{\phi_b}{\lambda}(\sinh u+\beta\cosh u),
\end{align}
and the ratio $F_s/\phi_s$, squared, gives
\begin{equation}
\frac{g_{\rm app}}{g}=\left(\frac{\tanh u+\beta}{1+\beta\tanh u}\right)^2 .
\label{back}
\end{equation}
For $\beta=0$ this is (\ref{main}). For $\beta=1$ it is unity at every thickness: the back then has the capacitance $\varepsilon/\lambda$ of a semi-infinite continuation of the film. For $\beta>1$ the density is overestimated, and a back surface held at fixed potential gives $\coth^2u$, which is 2.43 in the example. The tanh-squared law is thus a statement about an isolated back. An electrode behind 300 nm of SiO$_2$ gives $\beta=0.068$ in the example and raises the ratio from 0.412 to 0.463; behind 1 $\mu$m it still gives 0.427.

Interface traps are the first thing to set against the number in a real device. For $D$ traps per area and eV, $C_b=qD$ and $\beta=D/(g\lambda)$. With $D=10^{11}$ cm$^{-2}$ eV$^{-1}$,
\begin{equation}
\beta=\frac{10^{11}}{2\times10^{17}\times5.257\times10^{-6}}=0.095 ,
\end{equation}
and (\ref{back}) raises the ratio from 0.412 to 0.482. The same traps at the front see the full $\phi_s$ and add $qD\phi_s$ to the gate charge, so the ratio is $(\tanh u+\beta)^2=0.543$. A correction by (\ref{root}) that ignores these front traps uses $a=0.761\times0.737=0.561$, finds the root 0.826, and gives a density $(0.826/0.761)^2=1.18$ times the true one. At this density the front traps partly hide the thickness error, and correcting for thickness alone then leaves an overestimate. Above about $3.8\times10^{11}$ cm$^{-2}$ eV$^{-1}$ they would make even the uncorrected density too high.

The parameters are in the rough range of amorphous In-Ga-Zn-O transistors: films of some tens of nanometres, a permittivity near 10, and subgap densities that vary widely with processing and with depth in the gap. The constant density is not realistic, since in such oxides the density rises steeply towards the conduction band. To see what a slope does, let the density be $g(1+\phi/0.2\,{\rm V})$, filled as at zero temperature, and solve the first form of (\ref{poisson}) by finite differences for the same film. At $\phi_s=0.2$ V, where the local density is $2g$, the inversion returns 0.69 of it, whereas $\tanh^2$ with the local density gives 0.63. Equation (\ref{deficit}) shows why a local rule cannot be relied on: the omitted term depends on the filling at $\phi_b$, where the density is different. A steeper rise can make the error small: for a density $g\,e^{\phi/0.1\,{\rm V}}$, filled in the same way, the inversion returns 0.97 of the local density at 0.2 V, where that density is $7.4g$. The stronger screening holds the back at $0.60\,\phi_s$, and the density there is less than half the surface value, so the omitted term is small. At 0.1 V the same film returns only 0.80. The large deficit of the example therefore need not appear in a real film. Where the density varies with energy, the film equation with $F_b=0$ can be fitted directly.

Other neglected effects can be sized with the same finite-difference solution, now with Fermi occupation. Put the band edge 0.60 eV above the flat-band Fermi level, with an effective density of $5\times10^{18}$ cm$^{-3}$ and a band tail of $10^{20}$ cm$^{-3}$ eV$^{-1}$ at the edge, decaying over 20 meV. At $\phi_s=0.3$ V the surface holds $6\times10^{16}$ cm$^{-3}$ subgap electrons, against $4.6\times10^{13}$ free and $7.8\times10^{13}$ in the tail. These 0.2\,\% nevertheless raise the apparent density by 7\,\%, because the inversion responds to $dn/d\phi$ and they grow roughly as $e^{\phi/kT}$. Their slope, $1.23\times10^{14}/0.02585=4.8\times10^{15}$ cm$^{-3}$ eV$^{-1}$, is already 6\,\% of $g_{\rm app}$. At 0.2 V the shift is 0.15\,\%. A film whose Fermi level starts nearer the band reaches this limit at a smaller $\phi_s$.

Quasi-static filling is the more demanding assumption. With a capture cross-section of $10^{-16}$ cm$^2$ and a thermal velocity of $10^7$ cm/s, both rough, the emission time $e^{E/kT}/(\sigma_c v N_c)$, where $E$ is the depth below the band, $\sigma_c$ the cross-section, $v$ the velocity and $N_c$ the effective density, is about 2 s at 0.6 eV and about 20 $\mu$s at 0.3 eV. At $\phi_s=0.3$ V the latter holds at the front only; at the back, where the potential is 0.23 V, the states being filled lie 0.37 eV deep and take about 0.3 ms. The electrons must also reach the film, and with an isolated back they come sideways from the contacts. For contacts a distance $L$ apart the slowest charging time is $L^2C/(\pi^2q\mu n_s)$, with $C=26$ nF/cm$^2$ the series capacitance of insulator and film, $\mu$ the mobility and $n_s$ the free electrons per area. With a rough mobility of 10 cm$^2$/Vs it is about 1 s at flat band and 40 $\mu$s at $\phi_s=0.3$ V for $L=10$ $\mu$m, and a hundred times longer for $L=100$ $\mu$m, so for the wider spacing it exceeds the emission time. A capacitance measured at high frequency misses the deep states, and no thickness correction restores them. The continuum picture is also strained: at 0.3 V the trapped electrons are about 26 nm apart, not much less than the film thickness. The Coulomb energy of two charges at that distance is 5.6 meV in bulk material of permittivity 10, but about 9 meV in the middle of the 40 nm film, with air on one side and the gate behind 100 nm of SiO$_2$ on the other. If the trapped charges are placed at random in the film, a screened bulk interaction gives potential energy fluctuations of 16 to 18 meV at its middle; with the air and the gate stack as boundaries they rise to about 25 meV, as large as $kT=26$ meV. The mean-field description leaves them out. Breakdown of the insulator and tunnelling through it are not a concern. The field in it is 0.09 MV/cm, against a breakdown field of very roughly 10 MV/cm for good SiO$_2$, and for a 3 eV barrier and half the free-electron mass the tunnelling exponent across 100 nm is above 1000.

Numbers in the example were calculated in double precision.
